# Supersymmetric partner crystals: identical bands and the half-period Lamé translate: test program

```python
"""Supersymmetric partner of a one-dimensional crystal (Hartree atomic units).

Result under test: if psi0 > 0 is the periodic band-bottom state of
H1 = -1/2 d2/dx2 + V, with energy E0, and w = -psi0'/psi0, then
H2 = -1/2 d2/dx2 + V + w' has the same bands and Floquet discriminant as H1.
For the one-gap Lame crystal V = kappa^2 m sn^2(kappa x | m), with period
a = 2K(m)/kappa, the partner potential is V(x + a/2).
Symbols: a period, k Bloch wave number, m elliptic parameter,
A = (d/dx + w)/sqrt(2), M one-cell transfer matrix of (psi, psi').
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.special import ellipe, ellipj, ellipk

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
a = 6.0
m = 0.8
N_GRID = 256
N_MAX = 28
x = np.arange(N_GRID) * a / N_GRID
n = np.arange(-N_MAX, N_MAX + 1)
G = 2 * np.pi * n / a


def solve_bloch(V, k):
    """Plane-wave energies and coefficient vectors at wave number k."""
    vf = np.fft.fft(V) / N_GRID
    H = vf[(n[:, None] - n[None, :]) % N_GRID]
    H = H + np.diag(0.5 * (k + G) ** 2)
    return np.linalg.eigh(H)


def wave(c, k, points, order=0):
    """Bloch wave, or its derivative, normalized over one cell."""
    q = k + G
    return np.exp(1j * np.outer(points, q)) @ (c * (1j * q) ** order) / np.sqrt(a)


def ground(V):
    energies, vectors = solve_bloch(V, 0.0)
    c = vectors[:, 0]
    total = c.sum()
    return energies[0], c * np.conj(total) / abs(total)


def superpotential(c0, points):
    """psi0, w and w' from the Fourier series of psi0."""
    p0, p1, p2 = [wave(c0, 0.0, points, j).real for j in range(3)]
    w = -p1 / p0
    return p0, w, -p2 / p0 + w**2


def cell_mean(f):
    return np.mean(f)


def band_difference(Va, Vb, count=5):
    ks = np.linspace(0, np.pi / a, 7)
    return max(np.max(np.abs(solve_bloch(Va, k)[0][:count]
                             - solve_bloch(Vb, k)[0][:count])) for k in ks)


def translate_misfit(Va, Vb):
    """Smallest maximum deviation of Vb from any grid translate of Va."""
    best = min(np.max(np.abs(Vb - np.roll(Va, -s))) for s in range(N_GRID))
    return best / np.ptp(Va)


def mass_from_bands(V):
    """Band-bottom mass by finite differences, k^4 term removed."""
    h = 0.005
    e0, e1, e2 = [solve_bloch(V, j * h)[0][0] for j in range(3)]
    return 1 / (2 * (16 * (e1 - e0) - (e2 - e0)) / (12 * h**2))


def transfer_matrix(potential, E):
    def rhs(t, y):
        f = 2 * (potential(t) - E)
        return [y[1], f * y[0], y[3], f * y[2]]
    sol = solve_ivp(rhs, (0, a), [1.0, 0.0, 0.0, 1.0], method="DOP853",
                    rtol=1e-11, atol=1e-12)
    y = sol.y[:, -1]
    return np.array([[y[0], y[2]], [y[1], y[3]]])


# ---------- general crystal without inversion symmetry ----------
def V_general(t):
    return 0.30 * np.cos(2 * np.pi * t / a) + 0.15 * np.cos(4 * np.pi * t / a + 1)


Vg = V_general(x)
E0g, c0g = ground(Vg)
psi0, wg, dwg = superpotential(c0g, x)
assert psi0.min() > 0
Vg2 = Vg + dwg
diff_general = band_difference(Vg, Vg2)
diff_wrong = band_difference(Vg, Vg - dwg)
assert diff_general < 1e-9
assert diff_wrong > 1e-3


def V_general_partner(t):
    return V_general(t) + superpotential(c0g, np.array([t]))[2][0]


edge = solve_bloch(Vg, np.pi / a)[0]
test_energies = {"below spectrum": E0g - 0.1,
                 "in band 1": 0.5 * (E0g + edge[0]),
                 "in gap 1": 0.5 * (edge[0] + edge[1]),
                 "at E0": E0g}
w_at_0 = wg[0]
transfer_rows = []
for name, E in test_energies.items():
    M1 = transfer_matrix(V_general, E)
    M2 = transfer_matrix(V_general_partner, E)
    S = np.array([[w_at_0, 1.0],
                  [w_at_0**2 - 2 * (E - E0g), w_at_0]]) / np.sqrt(2)
    assert np.max(np.abs(M2 @ S - S @ M1)) < 1e-7
    assert abs(np.trace(M1) - np.trace(M2)) < 1e-7
    transfer_rows.append((name, E, np.trace(M1), np.trace(M2)))
    if name == "at E0":
        assert abs(np.trace(M1) - 2) < 1e-7
        # only one independent periodic solution at the band bottom
        assert np.max(np.abs(M1 - np.eye(2))) > 0.1
        assert np.max(np.abs(M2 - np.eye(2))) > 0.1
    if name == "in gap 1":
        assert abs(np.trace(M1)) > 2

# mapped Bloch states: norm and identity with the partner's eigenstates
k_test = 0.4 * np.pi / a
e1, c1 = solve_bloch(Vg, k_test)
e2, c2 = solve_bloch(Vg2, k_test)
for band in range(4):
    mapped = (wave(c1[:, band], k_test, x, 1)
              + wg * wave(c1[:, band], k_test, x)) / np.sqrt(2)
    norm2 = a * cell_mean(abs(mapped) ** 2)
    assert abs(norm2 - (e1[band] - E0g)) < 1e-9
    target = wave(c2[:, band], k_test, x)
    overlap = abs(a * cell_mean(np.conj(target) * mapped)) / np.sqrt(norm2)
    assert abs(overlap - 1) < 1e-9

# the partner's own band-bottom state is 1/psi0, also as the k -> 0 limit
inverse = 1 / psi0
inverse = inverse / np.sqrt(a * cell_mean(inverse**2))
E0g2, c0g2 = ground(Vg2)
assert abs(E0g2 - E0g) < 1e-10
assert np.max(np.abs(wave(c0g2, 0.0, x).real - inverse)) < 1e-8
k_small = 1e-3
es, cs = solve_bloch(Vg, k_small)
mapped = (wave(cs[:, 0], k_small, x, 1)
          + wg * wave(cs[:, 0], k_small, x)) / np.sqrt(2)
limit_overlap = abs(a * cell_mean(inverse * mapped)) / np.sqrt(es[0] - E0g)
assert abs(limit_overlap - 1) < 1e-3

mass_g_integral = cell_mean(psi0**2) * cell_mean(psi0**-2)
mass_g_bands = mass_from_bands(Vg)
assert abs(mass_g_integral / mass_g_bands - 1) < 2e-5
misfit_general = translate_misfit(Vg, Vg2)
assert misfit_general > 0.05

# ---------- one-gap Lame crystal ----------
K = ellipk(m)
kappa = 2 * K / a
sn, cn, dn, _ = ellipj(kappa * x, m)
VL = kappa**2 * m * sn**2
E0L, c0L = ground(VL)
psiL, wL, dwL = superpotential(c0L, x)
VL2 = VL + dwL
shifted = kappa**2 * m * ellipj(kappa * (x + a / 2), m)[0] ** 2
shift_error = np.max(np.abs(VL2 - shifted))
assert shift_error < 1e-9
assert np.max(np.abs(psiL / psiL[0] - dn)) < 1e-10
product = psiL * np.roll(psiL, -N_GRID // 2) / psiL[0] ** 2
assert np.max(np.abs(product - np.sqrt(1 - m))) < 1e-10
diff_lame = band_difference(VL, VL2)
assert diff_lame < 1e-9

at_zone_edge = solve_bloch(VL, np.pi / a)[0]
at_zone_centre = solve_bloch(VL, 0.0)[0]
edges_numeric = np.array([E0L, at_zone_edge[0], at_zone_edge[1]])
edges_formula = kappa**2 / 2 * np.array([m, 1.0, 1.0 + m])
assert np.max(np.abs(edges_numeric - edges_formula)) < 1e-10
gap2 = at_zone_centre[2] - at_zone_centre[1]
gap3 = at_zone_edge[3] - at_zone_edge[2]
assert max(abs(gap2), abs(gap3)) < 1e-10


def bloch_phase(E):
    """Extended-zone phase per cell from the product of two solutions."""
    eps = 2 * E / kappa**2
    P = (eps - m) * (eps - 1) * (eps - 1 - m)
    integral = quad(lambda u: 1 / abs(eps - 1 - m + m * ellipj(u, m)[0] ** 2),
                    0, 2 * K, points=[K], epsabs=1e-12, epsrel=1e-11,
                    limit=200)[0]
    return np.sqrt(P) * integral


dispersion_rows = []
for fraction in (0.25, 0.50, 0.75):
    k = fraction * np.pi / a
    eA = solve_bloch(VL, k)[0][:3]
    eB = solve_bloch(VL2, k)[0][:3]
    phases = np.array([bloch_phase(E) for E in eA])
    expected = np.array([k * a, 2 * np.pi - k * a, 2 * np.pi + k * a])
    assert np.max(np.abs(phases - expected)) < 1e-7
    dispersion_rows.append((fraction, eA, eB, phases / np.pi))

mass_L_formula = ellipe(m) ** 2 / ((1 - m) * K**2)
mass_L_bands = mass_from_bands(VL)
mass_L2_bands = mass_from_bands(VL2)
assert abs(mass_L_formula / mass_L_bands - 1) < 2e-5
assert abs(mass_L_formula / mass_L2_bands - 1) < 2e-5

# ---------- two-gap Lame crystal: same bands, but no translate ----------
VT = 3 * VL
E0T, c0T = ground(VT)
psiT, wT, dwT = superpotential(c0T, x)
assert psiT.min() > 0
VT2 = VT + dwT
diff_two = band_difference(VT, VT2)
misfit_two = translate_misfit(VT, VT2)
assert diff_two < 1e-9
assert misfit_two > 0.05

# ---------- printed results ----------
print(f"period a = {a:.3f} bohr; elliptic parameter m = {m:.3f}")
print("GENERAL CRYSTAL")
print(f"E0 = {E0g:.6f} hartree; w(0) = {w_at_0:.6f} 1/bohr")
print(f"psi0 min, max = {psi0.min():.5f}, {psi0.max():.5f} bohr^-1/2")
print(f"largest band difference, 5 bands = {diff_general:.1e} hartree")
print(f"same with sign of w' reversed = {diff_wrong:.4f} hartree")
for name, E, t1, t2 in transfer_rows:
    print(f"{name}: E = {E:.6f} hartree; tr M1, tr M2 = {t1:.7f}, {t2:.7f}")
print(f"mass: integrals {mass_g_integral:.6f}, bands {mass_g_bands:.6f} m_e")
print(f"overlap of mapped state with 1/psi0 at k = {k_small} 1/bohr:"
      f" {limit_overlap:.7f}")
print(f"best-translate misfit / range of V = {misfit_general:.4f}")
print("ONE-GAP LAME CRYSTAL")
print(f"K(m) = {K:.6f}; E(m) = {ellipe(m):.6f}; kappa = {kappa:.6f} 1/bohr")
print(f"kappa^2/2 = {kappa**2 / 2:.6f} hartree")
print("x (bohr), V (hartree), partner V2 (hartree), V(x+a/2) (hartree)")
for i in range(0, N_GRID // 2 + 1, N_GRID // 8):
    print(f"{x[i]:.3f}  {VL[i]:.6f}  {VL2[i]:.6f}  {shifted[i]:.6f}")
print(f"largest |V2(x) - V(x+a/2)| = {shift_error:.1e} hartree")
print(f"psi0(x) psi0(x+a/2)/psi0(0)^2 = {product.mean():.6f}")
print("band edges, diagonalized (hartree):",
      " ".join(f"{v:.6f}" for v in edges_numeric))
print("band edges, formula (hartree):",
      " ".join(f"{v:.6f}" for v in edges_formula))
width = edges_numeric[1] - edges_numeric[0]
gap = edges_numeric[2] - edges_numeric[1]
print(f"first band width = {width:.6f} hartree = {width * HARTREE_EV:.4f} eV")
print(f"gap = {gap:.6f} hartree = {gap * HARTREE_EV:.4f} eV")
print(f"next two gaps = {abs(gap2):.1e}, {abs(gap3):.1e} hartree")
print(f"largest band difference, 5 bands = {diff_lame:.1e} hartree")
for fraction, eA, eB, phases in dispersion_rows:
    print(f"k = {fraction:.2f} pi/a, bands 1-3:")
    print("  V  (hartree):", " ".join(f"{v:.6f}" for v in eA))
    print("  V2 (hartree):", " ".join(f"{v:.6f}" for v in eB))
    print("  phase integral / pi:", " ".join(f"{v:.6f}" for v in phases))
print(f"mass: formula {mass_L_formula:.6f}, V bands {mass_L_bands:.6f},"
      f" V2 bands {mass_L2_bands:.6f} m_e")
print("TWO-GAP LAME CRYSTAL")
print(f"E0 = {E0T:.6f} hartree; band difference = {diff_two:.1e} hartree")
print(f"best-translate misfit / range of V = {misfit_two:.4f}")
print("PASS")
```

Output:

```
period a = 6.000 bohr; elliptic parameter m = 0.800
GENERAL CRYSTAL
E0 = -0.072938 hartree; w(0) = -0.065444 1/bohr
psi0 min, max = 0.20855, 0.57853 bohr^-1/2
largest band difference, 5 bands = 2.0e-13 hartree
same with sign of w' reversed = 0.3466 hartree
below spectrum: E = -0.172938 hartree; tr M1, tr M2 = 21.3930437, 21.3930437
in band 1: E = -0.050505 hartree; tr M1, tr M2 = -0.2730833, -0.2730833
in gap 1: E = 0.109273 hartree; tr M1, tr M2 = -4.8213198, -4.8213198
at E0: E = -0.072938 hartree; tr M1, tr M2 = 2.0000000, 2.0000000
mass: integrals 1.594536, bands 1.594536 m_e
overlap of mapped state with 1/psi0 at k = 0.001 1/bohr: 0.9999967
best-translate misfit / range of V = 0.4932
ONE-GAP LAME CRYSTAL
K(m) = 2.257205; E(m) = 1.178490; kappa = 0.752402 1/bohr
kappa^2/2 = 0.283054 hartree
x (bohr), V (hartree), partner V2 (hartree), V(x+a/2) (hartree)
0.000  0.000000  0.452887  0.452887
0.750  0.120528  0.422261  0.422261
1.500  0.312937  0.312937  0.312937
2.250  0.422261  0.120528  0.120528
3.000  0.452887  -0.000000  0.000000
largest |V2(x) - V(x+a/2)| = 8.5e-13 hartree
psi0(x) psi0(x+a/2)/psi0(0)^2 = 0.447214
band edges, diagonalized (hartree): 0.226443 0.283054 0.509498
band edges, formula (hartree): 0.226443 0.283054 0.509498
first band width = 0.056611 hartree = 1.5405 eV
gap = 0.226443 hartree = 6.1618 eV
next two gaps = 1.3e-15, 4.3e-14 hartree
largest band difference, 5 bands = 2.6e-13 hartree
k = 0.25 pi/a, bands 1-3:
  V  (hartree): 0.232625 0.710661 0.975352
  V2 (hartree): 0.232625 0.710661 0.975352
  phase integral / pi: 0.250000 1.750000 2.250000
k = 0.50 pi/a, bands 1-3:
  V  (hartree): 0.249711 0.609949 1.135763
  V2 (hartree): 0.249711 0.609949 1.135763
  phase integral / pi: 0.500000 1.500000 2.500000
k = 0.75 pi/a, bands 1-3:
  V  (hartree): 0.271572 0.537773 1.314025
  V2 (hartree): 0.271572 0.537773 1.314025
  phase integral / pi: 0.750000 1.250000 2.750000
mass: formula 1.362949, V bands 1.362949, V2 bands 1.362949 m_e
TWO-GAP LAME CRYSTAL
E0 = 0.500148 hartree; band difference = 1.9e-13 hartree
best-translate misfit / range of V = 0.2745
PASS
```
